Ando's Electrostatic Corrections to Interface-Roughness Scattering in Inversion Layers

**1. What the moving wall leaves out**

A bump on the oxide pushes the wave function of an inversion layer aside. If nothing else is allowed to change, the scattering strength is one constant, proportional to the squared slope of the wave function at the wall. But the bump also moves a dielectric boundary, carries the electron charge with it and alters each electron's image potential. In the silicon example below, the wall term is 18.8 meV per nm of displacement, while the full element at the Fermi wave vector is 39.2 meV/nm. With the wave function held fixed and a classical image potential taken down to the wall, leaving out the other terms makes the calculated mobility 3.5 times too large. This factor depends on how the image is treated near the wall and on what is counted as the simple term (Sections 10 and 11); the full element is much less sensitive. These terms are Ando's electrostatic corrections.

**2. Setting and conventions**

The semiconductor, permittivity ε_s, fills z > Δ(r), with r in the plane. The oxide, permittivity ε_ox, fills z < Δ(r) and is an infinite barrier. SI formulas are used, with e > 0; V is the potential energy of an electron, and Δ(r) = Σ_q Δ_q exp(iq·r). Define

β = (ε_s − ε_ox)/(ε_s + ε_ox).

Electrons of sheet density N_s occupy one subband with real, normalized function ζ(z). Averages are ⟨f⟩ = ∫₀^∞ ζ² f dz, and P(q) = ⟨exp(−qz)⟩. The depletion charge, N_d per area, lies far behind the electrons, and the gate is far away on the scale 1/q, so neither responds to the roughness.

For a flat interface Gauss's law gives the Hartree slope

V_H'(z) = (e²/ε_s)[N_d + N_s C(z)], C(z) = ∫_z^∞ ζ² dz'.

Since C' = −ζ², ⟨C⟩ = −∫CC'dz = 1/2. Hence

⟨V_H'⟩ = (e²/ε_s)(N_d + N_s/2), V_H'(0) = (e²/ε_s)(N_d + N_s).

**3. States that follow the interface**

Put u = z − Δ(r) and use the states exp(ik·r)ζ(u), which vanish on the true wall. The volume element is unchanged. At fixed z the in-plane gradient becomes ∇ − (∇Δ)∂_u, whose square is

∇² − (∇²Δ)∂_u − 2∇Δ·∇∂_u + |∇Δ|²∂_u².

Both first-order terms contain ∂_u once. Within one subband they are multiplied by ∫ζζ'du = [ζ²/2] = 0, so the kinetic energy gives no first-order scattering.

Write the rough potential as V₀(z) + δV(r,z). At z = u + Δ it is V₀(u) + ΔV₀'(u) + δV(r,u) to first order. The matrix element is therefore Δ_q Γ(q), with

Γ(q) = ⟨V₀'⟩ + ⟨δV_q⟩/Δ_q. (1)

The first term is the moving wall. To see this, multiply −(ħ²/2m_z)ζ'' + V₀ζ = Eζ by ζ' and integrate. The kinetic part gives −(ħ²/4m_z)[ζ'²] = (ħ²/4m_z)ζ'(0)². The potential part is ½∫V₀(ζ²)'dz = −½⟨V₀'⟩; the boundary term vanishes even for V₀ ∝ 1/z, because ζ² ∝ z². The right side is E[ζ²]/2 = 0. Thus

⟨V₀'⟩ = (ħ²/2m_z)ζ'(0)². (2)

This was tested on exact levels for −ψ'' + zψ = Eψ above a wall z = a cos(gx). At the zone edge the two states vary as cos(gx/2) and sin(gx/2), with first-order shifts +a/2 and −a/2. For a = 0.01 and g = 0.6 and 2.0, the calculated splitting divided by a was 0.99997 and 0.99993.

Equation (2) needs an eigenstate. Take instead the Fang–Howard function ζ² = (b³/2)z²exp(−bz), without an image potential. Its kinetic energy is ħ²b²/8m_z and ⟨z⟩ = 3/b. The electron–electron potential averages to (e²N_s/ε_s)∫C²dz. With x = bz, C = exp(−x)(1 + x + x²/2), and

∫C²dx = 1/2 + 1/2 + 1/2 + 3/8 + 3/16 = 33/16.

This interaction is halved in the energy per electron:

ħ²b²/8m_z + (e²/ε_s)(3N_d + 33N_s/32)/b.

Setting the derivative with respect to b to zero gives ħ²b³/4m_z = (3e²/ε_s)(N_d + 11N_s/32). The left side is also the wall term, as ζ'(0)² = b³/2. Its ratio to the correct mean force is 3 for N_s ≪ N_d and 33/16 for N_s ≫ N_d. A function good enough for the energy can thus have a poor slope at the wall.

**4. How a moved dielectric boundary changes the potential**

Let −∇·[ε∇G(y,x)] = δ(y − x), and let G̃ be the same function for the displaced boundary, with permittivity ε̃. Integrating by parts in two ways,

∫ε∇G(y,x)·∇G̃(y,x')d³y = G̃(x,x'),
∫ε̃∇G(y,x)·∇G̃(y,x')d³y = G(x,x').

Subtraction gives

G̃ − G = ∫(ε − ε̃)∇G·∇G̃ d³y.

For Δ > 0 the integrand lives in the sliver 0 < z < Δ, where semiconductor has become oxide and ε − ε̃ = ε_s − ε_ox. Tangential gradients are continuous across the boundary, and so is D = ε∂_zG. In the sliver the old normal gradient is D/ε_s and the new one, to leading order, is D'/ε_ox. For Δ < 0 the materials exchange roles and the signed result is the same:

δG(x,x') = (ε_s − ε_ox)∫d²r Δ(r)[∇∥G·∇∥G' + DD'/(ε_sε_ox)]. (3)

Here G and G' have their sources at x and x'. Using the same normal gradient on both sides would be wrong at first order, since that gradient jumps.

We also need the flat-interface function. A source at z' > 0 sends a wave exp[−q(z' − z)]/(2ε_sq) towards the boundary. Let R and T be the reflected and transmitted amplitudes relative to it. Continuity of potential and displacement requires

1 + R = T, ε_s(1 − R) = ε_oxT.

So R = β and T = 2ε_s/(ε_s + ε_ox). For z, z' > 0,

G_q(z,z') = [exp(−q|z−z'|) + β exp(−q(z+z'))]/(2ε_sq), (4)

while on the boundary

G_q = exp(−qz')/[q(ε_s+ε_ox)], D_q = ε_ox exp(−qz')/(ε_s+ε_ox). (5)

**5. Interface polarization in the mean field**

Summing (3) over all charges that produce the mean potential replaces G' by that potential. It has no tangential gradient. In energy units its normal displacement is ε_sV_H'(0) = e²(N_s + N_d). With D_q from (5),

δV_q(z)/Δ_q = [(ε_s−ε_ox)/(ε_sε_ox)]·[ε_ox/(ε_s+ε_ox)]·e²(N_s+N_d)exp(−qz)
= (βe²/ε_s)(N_s+N_d)exp(−qz). (6)

The sign has a direct reading. The normal displacement is fixed, so the field is stronger in the material of lower permittivity. Where such an oxide bulges into the semiconductor, the electron's energy rises more steeply on the way from the gate and ends higher.

**6. Displaced electron charge**

The density moves from N_sζ²(z) to N_sζ²(z−Δ), so δn_q = −Δ_qN_s(ζ²)'. Its potential energy is e²∫G_qδn_qdz'. An integration by parts, with ζ(0) = 0, moves the derivative onto G_q:

δV_q(z) = e²N_sΔ_q∫ζ²(z')∂_{z'}G_q(z,z')dz',

∂_{z'}G_q = [sgn(z−z')exp(−q|z−z'|) − β exp(−q(z+z'))]/(2ε_s).

Now average over ζ²(z). The first part changes sign when z and z' are exchanged and vanishes: a rigidly moved layer exerts no direct net force on itself. The image part survives:

⟨δV_q⟩/Δ_q = −βe²N_sP²/(2ε_s). (7)

A finite-difference solution of Poisson's equation for the self-consistent density of Section 9 agrees with (7) to within 0.5% at k_F and 2k_F.

Screening does not count this charge twice. The displacement leaves the number of electrons above each point of the plane unchanged; intrasubband screening, added in Section 9, changes that number.

**7. Change of the self-image**

An electron polarizes the boundary and feels that polarization. Because the polarization is induced by the electron itself, the energy carries a factor 1/2. For a flat boundary the image part of (4), in real space, is β/(4πε_s·2z), so

V_im = βe²/(16πε_sz). (8)

It is repulsive for β > 0. With roughness, δV_im = (e²/2)δG(x,x).

Let ρ be the in-plane distance from the electron and R² = ρ² + z². The transform of 1/R is 2πexp(−qz)/q, and −∂_z turns this pair into z/R³ and 2πexp(−qz). Hence (5) becomes

G = 1/[2π(ε_s+ε_ox)R], D = ε_oxz/[2π(ε_s+ε_ox)R³].

With s = ε_ox/ε_s and ρ² = R² − z², the bracket in (3) is

[1/R⁴ − (1−s)z²/R⁶]/[4π²(ε_s+ε_ox)²].

The transform of 1/(ρ²+z²) is 2πK₀(qz), because it must solve (−∇_q² + z²)f = (2π)²δ(q). Applying −(1/2z)∂_z once, and then −(1/4z)∂_z, gives

1/R⁴ → πqK₁(qz)/z, 1/R⁶ → πq²K₂(qz)/(4z²),

where K₀' = −K₁ and (K₁/x)' = −K₂/x were used. Insert K₂(x) = K₀(x) + 2K₁(x)/x:

πqK₁/z − (1−s)πq²K₂/4
= (1+s)πqK₁/(2z) − (1−s)πq²K₀/4
= (1+s)(πq²/2)[K₁/(qz) − (β/2)K₀].

The last line uses (1−s)/(1+s) = β. Multiplying by (e²/2)(ε_s−ε_ox)/[4π²(ε_s+ε_ox)²], with 1+s = (ε_s+ε_ox)/ε_s, yields

δV_im,q/Δ_q = (βe²q²/16πε_s)[K₁(qz)/(qz) − (β/2)K₀(qz)]. (9)

As a test, waves from a point charge were scattered from a corrugated boundary of height 10⁻³z and summed. For ε_s = 11.7, the pairs (qz, ε_ox/ε₀) = (0.7, 3.9), (2.0, 3.9) and (1.3, 20) agreed with (9) to a relative error of at most 2.8×10⁻⁶; here alone, ε_s also is in units of ε₀.

**8. The result and its limits**

Collecting (2), (6), (7) and (9),

Γ(q) = (ħ²/2m_z)ζ'(0)² + (βe²/ε_s)[(N_s+N_d)P − N_sP²/2]
+ (βe²q²/16πε_s)⟨K₁(qz)/(qz) − (β/2)K₀(qz)⟩. (10)

This is first order in Δ, for one subband whose charge follows the interface, before intrasubband screening. The function ζ must include V_im, for which (2) reads

(ħ²/2m_z)ζ'(0)² = (e²/ε_s)(N_d+N_s/2) − (βe²/16πε_s)⟨1/z²⟩. (11)

*Long waves.* As q → 0, P → 1 and q²K₁(qz)/(qz) → 1/z², while q²K₀ → 0. The self-image term then cancels the last term of (11): a uniform shift carries the image potential along with the electron. What remains is

Γ(0) = (1+β)(e²/ε_s)(N_d+N_s/2) = 2e²(N_d+N_s/2)/(ε_s+ε_ox). (12)

The wavelength must still be short compared with the distance to the gate. At fixed densities, relative permittivities 11.7 and 3.9 give a factor 1+β = 1.50 over the Hartree force. An oxide of relative permittivity 20 gives 0.74: β is negative, and the electrostatic terms reduce the long-wave element.

*Short waves.* For q large compared with the inverse layer thickness, only ζ² ≈ ζ'(0)²z² matters in the corrections. Then P ≈ 2ζ'(0)²/q³. For the self-image we need ∫xK₁dx and ∫x²K₀dx from 0 to ∞. Writing K₁ = ∫exp(−x cosh t)cosh t dt and K₀ = ∫exp(−x cosh t)dt over t > 0, and integrating over x first, gives ∫dt/cosh t = π/2 and 2∫dt/cosh³t = π/2. The self-image term tends to

βe²ζ'(0)²(1−β/2)/(32ε_sq).

It falls as 1/q, more slowly than the polarization term, and within (10) the wall term is left. This limit is formal, since rigid following becomes doubtful at large q.

**9. From matrix element to mobility**

Let U_q be the screened element. It induces a sheet density −ΠU_q, which acts back through (4), so U_q = Δ_qΓ/ε(q) with

ε(q) = 1 + e²ΠF/(2ε_sq),
F = ∫∫ζ²(z)ζ²(z')[exp(−q|z−z'|) + β exp(−q(z+z'))]dz dz'.

For g spin and valley states at zero temperature, with E_k = ħ²k²/2m_t and a principal value understood,

Π = 2g∫_{k<k_F}[d²k/(2π)²]/(E_{k+q} − E_k).

The angular integral of 1/(q²+2kq cosθ) is zero for k > q/2 and 2π/[q√(q²−4k²)] for k < q/2. Since ∫₀^{q/2}k dk/√(q²−4k²) = q/4, Π = gm_t/(2πħ²) for every q ≤ 2k_F.

For height correlations h²exp(−r²/Λ²) the power spectrum is S(q) = πh²Λ²exp(−q²Λ²/4). The golden rule, with weight 1−cosθ for loss of momentum, gives

1/τ = (2π/ħ)∫[d²k'/(2π)²]S(Γ/ε)²(1−cosθ)δ(E_{k'}−E_F)
= (m_t/2πħ³)∫₀^{2π}S(q)[Γ(q)/ε(q)]²(1−cosθ)dθ,

with q = 2k_F sin(θ/2) and mobility μ = eτ/m_t.

**10. A silicon inversion layer**

Take Si(001) under SiO₂ at 4.2 K with N_s = 3×10¹² cm⁻² and N_d = 4×10¹¹ cm⁻². The masses are m_z = 0.916 and m_t = 0.19 electron masses, with two valleys, so g = 4. The roughness has h = 0.2 nm and Λ = 2.5 nm.

From N_s = gk_F²/4π, k_F = √(π×0.03) = 0.307 nm⁻¹, and E_F = 18.9 meV. The next level and the lowest level of the other valleys both lie 29.2 meV above the ground level, so one subband is occupied.

The Hartree force is 29.39 meV/nm, or 0.294 MV/cm. The image force is −10.61 meV/nm, and (11) leaves a wall term of 18.78 meV/nm. Without the image potential the wall term is 29.39 meV/nm; the Fang–Howard function gives 66.4 meV/nm, which is 2.26 times as much.

At q = k_F, P = 0.555. Since (N_s+N_d)/(N_d+N_s/2) = 3.4/1.9,

polarization: 0.5 × (3.4/1.9) × 29.39 × 0.555 = 14.6 meV/nm,
displaced charge: −0.5 × (1.5/1.9) × 29.39 × 0.555² = −3.6 meV/nm.

The self-image adds 9.35 meV/nm, and the total is 39.2 meV/nm. It falls from 42.0 at k_F/2 to 34.0 at 2k_F; the long-wave value is 1.5 × 29.39 = 44.1 meV/nm.

With ζ and the screening fixed, the wall term alone gives a mobility of 95,900 cm²/Vs. Adding polarization and displaced charge gives 46,500, and the self-image brings it to 27,500 cm²/Vs.

The size of the correction depends on what is called the simple term. If the Hartree force 29.39 replaces 18.78 meV/nm, the first mobility becomes 95,851 × (18.78/29.39)² = 39,100 cm²/Vs. The full result is 0.70 of that, against 0.29 of the first. The reason is a near cancellation: at k_F the image force contributes −10.61 meV/nm to the wall term, and the self-image term adds 9.35 meV/nm. In this example, with ζ otherwise fixed, keeping only the first of these is therefore a larger error than leaving out both: 46,500 and about 24,000 cm²/Vs respectively, against 27,500.

**11. Where the result is weak**

*Following charge.* Rigid following requires the lateral energy ħ²q²/2m_t to be small compared with the subband spacing. Their ratio is 0.65 at k_F and 2.6 at 2k_F. It also requires q⟨z⟩ to be small, since otherwise the first-order potential varies across the layer and distorts it; at k_F this product is 0.63. The premise is therefore rough at k_F and fails at 2k_F. Dropping the displaced-charge term altogether lowers the mobility to 25,000 cm²/Vs, a change of 9%. This is a measure of sensitivity, not a bound. A static first-order Hartree response that includes mixing with the higher subbands, and with it the off-diagonal kinetic terms of Section 3, gives about 26,300 cm²/Vs, 4% below the rigid result.

*Exchange and image.* A local exchange potential v(n) moves with the density and exerts no net force, because ∫n(dv/dn)n'dz is the integral of a total derivative. It enters Γ only through ζ, and this change alone gives 28,500 cm²/Vs. Exchange also weakens the screening. For v ∝ −n^{1/3} it adds the negative term Π⟨v⟩/(3N_s) to ε(q), and with both changes the mobility falls to about 21,000 cm²/Vs. The mobilities of Section 10 leave exchange out. The image response is taken as static and unmodified by the other electrons. If the oxide responded with a rough high-frequency relative permittivity of 2.1, the self-image term at k_F would be 12.8 instead of 9.35 meV/nm for the same ζ; the wall term would also change. Modification by the other electrons is not sized here.

*Finite barrier.* Continuity of ζ and ζ'/m moves the effective wall into the oxide by (m_ox/m_z)/κ, where κ is the decay constant in the oxide. For a 3.1 eV barrier and an oxide mass of 0.5 this is 0.086 nm, 4% of ⟨z⟩ = 2.06 nm. The full change of Γ was not calculated, but the image potential is sensitive at this scale: about 18% of ⟨1/z²⟩ comes from z < 0.27 nm, where a classical image is doubtful. Moving only the image plane 0.086 nm into the oxide raises the wall term from 18.8 to 21.4 meV/nm and lowers the factor 3.5 to 2.7, while Γ(k_F) and the full mobility change by less than 1%.

*Second order.* The term |∇Δ|²∂_u² in Section 3 has a mean energy of 2.3 meV, against Γ(k_F)h = 7.8 meV before screening. Its uniform part only shifts the level, but its fluctuations scatter; taken alone and screened by ε(q) like the first-order element, they lower the mobility by about 5%. The other second-order terms were not calculated.

*Real devices.* The densities and roughness are rough typical values for silicon transistors. The calculated mobility is limited by roughness alone; real layers also scatter from charges in the oxide and at the interface, which lowers the mobility by an amount that depends on the sample. The result also depends strongly on the assumed roughness. At fixed Λ the first-order mobility varies as 1/h²: h = 0.4 nm would give about 6,900 cm²/Vs. At room temperature kT is about 26 meV, close to the 29 meV gaps, so several subbands and phonons must be included and these mobilities do not apply. The remaining values are in the numerical output.

Computed values

```
Ns = 3.00e+12 cm^-2, Nd = 4.00e+11 cm^-2
eps_s = 11.7, eps_ox = 3.9, beta = 0.500
m_z = 0.916, m_t = 0.19 (m_e), valleys = 2
roughness height 0.2 nm, correlation length 2.5 nm
k_F = 0.3070 nm^-1, E_F = 18.90 meV
mean distance <z> = 2.062 nm
<1/z^2> = 0.6897 nm^-2
e^2(Nd+Ns/2)/eps_s = 29.39 meV/nm
same as field = 0.2939 MV/cm
image force in V0 = -10.61 meV/nm
wall term, with image in state = 18.78 meV/nm
wall term, no image in state = 29.39 meV/nm
Fang-Howard b = 1.4723 nm^-1
Fang-Howard wall term = 66.37 meV/nm
Fang-Howard wall / field term = 2.259
parts of Gamma in meV/nm:
q = 0.5 kF = 0.1535 nm^-1: P = 0.7371
  wall 18.78, polarization 19.38
  displaced -6.30, self-image 10.13
  total 41.98, total/wall 2.236, screening 9.977
q = 1 kF = 0.3070 nm^-1: P = 0.5548
  wall 18.78, polarization 14.59
  displaced -3.57, self-image 9.35
  total 39.15, total/wall 2.085, screening 4.557
q = 2 kF = 0.6140 nm^-1: P = 0.3316
  wall 18.78, polarization 8.72
  displaced -1.28, self-image 7.81
  total 34.03, total/wall 1.812, screening 2.253
Gamma at q = 1e-4 nm^-1: 44.08 meV/nm
long-wave formula: 44.08 meV/nm
long-wave factor 1+beta: SiO2 1.500
  oxide permittivity 20: 0.738
mobility, wall only = 95851 cm2/Vs
mobility, wall+polarization+displaced = 46544 cm2/Vs
mobility, all terms = 27457 cm2/Vs
ratio all terms / wall only = 0.286
test: corrugated-wall splitting ratios 0.99997, 0.99993
test: largest image-kernel error 2.8e-06 (relative)
sizes of neglected effects:
mobility if charge does not follow = 25022 cm2/Vs
lateral energy at 2kF / subband gap = 2.59
mobility with local exchange in state = 28544 cm2/Vs
self-image at kF, oxide permittivity 2.1 = 12.84 meV/nm
gaps: second level 29.2 meV, primed ladder 29.2 meV
kT at 4.2 K = 0.362 meV
barrier 3.1 eV, oxide mass 0.5: wall offset 0.0856 nm
wall offset / <z> = 0.0415
height / <z> = 0.097, rms gradient = 0.160
second-order slope energy = 2.33 meV
first-order rms energy, Gamma(kF)*height = 7.83 meV
doping 1e+16 cm^-3: share within <z> = 0.0052
gate at 20 nm: exp(-2 kF t) = 4.6e-06
```
